\section*{Octupoles and the field-dependent quadrupolar transition of CeB$_6$: a mean-field model}

\section*{Why the quadrupolar ordering temperature of CeB$_6$ rises in a magnetic field}

CeB$_6$ orders at roughly 3~K without staggered magnetic moments. The $4f$ charge clouds of the Ce$^{3+}$ ions alternate in shape between neighbours, which is antiferroquadrupolar order. In the model below, quadrupole coupling alone gives a transition temperature $T_Q$ that falls in a field, yet in CeB$_6$ it climbs, to roughly 10~K at a few tens of tesla. A field along $[001]$ makes the staggered quadrupole $O_{xy}$ carry a staggered magnetic octupole $T_{xyz}$ as well. A mean-field model of the $\Gamma_8$ quartet shows that this raises $T_Q$ only if the octupoles interact strongly enough, and only by a limited factor.

\section*{The quartet and its operators}

Ce$^{3+}$ has $J=5/2$ and $g=6/7$ (taking $g_s=2$). The cubic field leaves the $\Gamma_8$ quartet lowest. The $\Gamma_7$ doublet, roughly 500~K higher, is dropped. With an orbital label $\tau=\pm$ and a Kramers label $\sigma=\uparrow,\downarrow$,
\begin{align}
|{+}\uparrow\rangle&=\sqrt{\tfrac56}|\tfrac52\rangle+\sqrt{\tfrac16}|{-\tfrac32}\rangle, & |{-}\uparrow\rangle&=|\tfrac12\rangle,
\end{align}
and the $\downarrow$ states follow from $m\to-m$. Let $\tau_i,\sigma_i$ be Pauli matrices on these labels. $J_z$ is diagonal, with $\frac56\cdot\frac52-\frac16\cdot\frac32=\frac{11}{6}$ and $\frac12$ in the $\uparrow$ states, so $J_z=\sigma_z(\frac76+\frac23\tau_z)$.

The quadrupole is $O_{xy}=\frac{\sqrt3}{2}A$, with $A=J_xJ_y+J_yJ_x=(J_+^2-J_-^2)/2i$. It changes $m$ by $\pm2$, so it connects only $|{+}\sigma\rangle$ with $|{-}\sigma\rangle$. From $\langle\frac52|J_+^2|\frac12\rangle=\sqrt{40}$ and $\langle-\frac32|J_-^2|\frac12\rangle=\sqrt{72}$,
\begin{equation}
\langle{+}\uparrow|O_{xy}|{-}\uparrow\rangle=\frac{\sqrt3}{2}\,\frac{10\sqrt2-6\sqrt2}{2i\sqrt6}=-i .
\end{equation}
Under $m\to-m$ the operators $J_+$ and $J_-$ swap, and the sign flips. Hence $O_{xy}=\tau_y\sigma_z$.

The octupole $T_{xyz}$ is $\frac{\sqrt{15}}{6}$ times the sum of the six orderings of $J_xJ_yJ_z$. That sum is $AJ_z+J_zA+(J_+J_zJ_+-J_-J_zJ_-)/2i$. In the last term $J_z$ acts on the midway state $(m+m')/2$, so each element equals $\frac32(m+m')A_{m'm}$. The factors are $\frac92$ and $-\frac32$:
\begin{equation}
\langle{+}\uparrow|T_{xyz}|{-}\uparrow\rangle=\frac{\sqrt{15}}{6}\,\frac{45\sqrt2+9\sqrt2}{2i\sqrt6}=-i\,\frac{9\sqrt5}{2}.
\end{equation}
Now $m\to-m$ flips both $A$ and $m+m'$, so $T_{xyz}=\frac{9\sqrt5}{2}\tau_y=10.06\,\tau_y$. For $O_{yz}=\frac{\sqrt3}{2}\{J_y,J_z\}$ the elements are $\frac{\sqrt3}{2}(m+m')(J_y)_{m'm}$. This gives $\langle{+}\uparrow|O_{yz}|{-}\downarrow\rangle=\frac{\sqrt3}{2}\frac{1}{\sqrt6}(-2)\frac{-\sqrt8}{2i}=-i$. The $++$ element cancels between its two terms and the $--$ element has $m+m'=0$. Thus $O_{yz}=\tau_y\sigma_x$, and with $J_x$ in place of $J_y$, $O_{zx}=\tau_y\sigma_y$.

$O_{xy}$ is even in $\mathbf J$ and $T_{xyz}$ is odd, so time reversal forbids their mixing at $B=0$. Since $O_{xy}\sigma_z=\tau_y$, a polarised $\sigma_z$ supplies the mixing.

\section*{The two-sublattice model}

Take $B\parallel[001]$ and $H_Z=+hJ_z$ with $h=g\mu_BB$. On a bipartite lattice with $z$ neighbours, each bond carries $J_Q(O_{xy}O_{xy}+O_{yz}O_{yz}+O_{zx}O_{zx})+J_O\tau_y\tau_y$. Set $K_Q=zJ_Q$ and $K_O=zJ_O$, with $0\le K_O\le K_Q$; for $K_O>K_Q$ the octupole would order first at zero field. Couplings of the other eleven multipoles of the quartet (the dipoles, the $\Gamma_3$ quadrupoles, and the $\Gamma_4$ and $\Gamma_5$ octupoles $T^\alpha$ and $T^\beta$) are omitted, and the $4f$ electron is treated as fully localised, without Kondo screening.

Let $q=\langle O_{xy}\rangle$ and $t=\langle\tau_y\rangle$ on sublattice A, with opposite values on B. The decoupling $O_iO_j\to O_i\langle O_j\rangle+\langle O_i\rangle O_j-\langle O_i\rangle\langle O_j\rangle$ gives an A site the term $-K_Qq\,O_{xy}$. With $z/2$ bonds per site it gives the constant $+\frac12K_Qq^2$, and likewise for $t$:
\begin{equation}
H_A=a\sigma_z+b\sigma_z\tau_z-(K_Qq\sigma_z+K_Ot)\tau_y,\qquad a=\tfrac76h,\quad b=\tfrac23h .
\end{equation}
$\sigma_z=\sigma=\pm1$ is conserved. Each sector is a two-level problem with energies $\sigma a\pm\sqrt{b^2+x_\sigma^2}$, where $x_\sigma=\sigma K_Qq+K_Ot$. Sublattice B has $-x_\sigma$ and the same spectrum. With $\beta=1/k_BT$ the free energy per site is
\begin{equation}
f=\tfrac12K_Qq^2+\tfrac12K_Ot^2-k_BT\ln\sum_\sigma e^{-\beta\sigma a}\,2\cosh\beta\sqrt{b^2+x_\sigma^2}.
\end{equation}

Put $c=\beta b$, $w_\sigma=\beta^2x_\sigma^2$ and $G(w)=\cosh\sqrt{c^2+w}/\cosh c$. Differentiating at $w=0$ gives $G'=\tanh c/2c$ and $G''=(c-\tanh c)/4c^3$. The sector weights are $p_\sigma=e^{-\beta\sigma a}/(2\cosh\beta a)=(1+\sigma m)/2$, where $m=\langle\sigma_z\rangle=-\tanh\beta a$. Then $f-f(0,0)=\frac12K_Qq^2+\frac12K_Ot^2-k_BT\ln\sum_\sigma p_\sigma G(w_\sigma)$. To first order in $w$ the logarithm contributes $-\frac12\chi_0\sum_\sigma p_\sigma x_\sigma^2$, with $\chi_0=2\beta G'=\tanh(\beta b)/b$. Using $\sum p_\sigma=1$ and $\sum\sigma p_\sigma=m$,
\begin{equation}
f_2=\tfrac12K_Q(1-\chi_0K_Q)q^2+\tfrac12K_O(1-\chi_0K_O)t^2-m\chi_0K_QK_O\,qt .
\end{equation}

\section*{The induced octupole and its energy}

Setting $\partial f_2/\partial t=0$ and substituting back,
\begin{equation}
t=\frac{m\chi_0K_Q}{1-\chi_0K_O}\,q,\qquad
f_2=\left[\tfrac12K_Q(1-\chi_0K_Q)-\frac{m^2\chi_0^2K_Q^2K_O}{2(1-\chi_0K_O)}\right]q^2 .
\end{equation}
The first term is the bare stiffness against quadrupole order and the second is the octupole gain. At $K_O=0$ the octupole is still induced: the single-site response is $t=m\chi_0K_Qq$, which equals $mq$ at the transition. The gain, however, is zero. The octupole matters only through its interaction.

The bracket vanishes when $(1-\chi_0K_Q)(1-\chi_0K_O)=m^2\chi_0^2K_QK_O$. Multiplying by $\lambda^2$ with $\lambda=1/\chi_0$ gives $(\lambda-K_Q)(\lambda-K_O)=m^2K_QK_O$. Cooling raises $\chi_0$, so the larger root is met first:
\begin{equation}
\chi_0\lambda=1,\qquad \lambda=\frac{K_Q+K_O}{2}+\sqrt{\frac{(K_Q-K_O)^2}{4}+m^2K_QK_O}.
\label{tq}
\end{equation}
Both $\chi_0$ and $m^2$ fall as $T$ rises, so the solution $T_Q$ is unique. At fixed $x=\beta h$, $m=-\tanh\frac{7x}{6}$ is fixed and the line is explicit: $k_BT_Q=\lambda\tanh(\frac{2x}{3})/\frac{2x}{3}$, $B=xk_BT_Q/g\mu_B$.

Two conditions make \eqref{tq} the actual transition. First, $O_{xy}$ must order before $O_{yz}$ and $O_{zx}$. These flip both labels and join the levels $a+b$ with $-a+b$, and $a-b$ with $-a-b$. Each pair is split by $2a$, so $\chi_{yz}=\tanh(\beta a)/a$. Because they flip $\sigma_z$, they have no cross-response with $\tau_y$. Since $\tanh u/u$ decreases and $a>b$, $\chi_{yz}K_Q<\chi_0K_Q\le\chi_0\lambda$ for $K_O\ge0$. Second, the transition must be continuous. Expanding $\ln(1+G'\langle w\rangle+\frac12G''\langle w^2\rangle)$ to second order, with averages over $p_\sigma$, gives
\begin{equation}
f_4=\tfrac12k_BT\left(G'^2\langle w\rangle^2-G''\langle w^2\rangle\right).
\end{equation}
On the soft mode this was tested positive on a grid along the line for five ratios $K_O/K_Q$ between 0 and 1. In the numerical check below, \eqref{tq} also agrees with the stability matrix of all four multipoles, and iteration from random starts gives disorder 3\% above $T_Q$ and staggered order 3\% below it at three fields for $K_O=0.8K_Q$.

\section*{Rise, maximum and closure}

For small $h$ and $K_O<K_Q$, expanding the root gives $\lambda\approx K_Q+m^2K_QK_O/(K_Q-K_O)$, and $\tanh c/c\approx1-c^2/3$. Equation \eqref{tq} reads $k_BT_Q=\lambda\tanh c/c$. In the corrections $\beta=1/K_Q$ suffices, so $m^2=\frac{49}{36}h^2/K_Q^2$ and $c^2/3=\frac{4}{27}h^2/K_Q^2$:
\begin{equation}
k_BT_Q=K_Q+\frac{h^2}{K_Q}\left[\frac{49}{36}\frac{K_O}{K_Q-K_O}-\frac{4}{27}\right]+O(h^4).
\label{low}
\end{equation}
With $r=K_O/K_Q$, the bracket is positive when $r/(1-r)>\frac{4}{27}\cdot\frac{36}{49}=\frac{16}{147}$, that is $163r>16$, or $r>0.0982$. The expansion needs $m^2K_QK_O\ll(K_Q-K_O)^2/4$. At $r=1$ it fails: $\lambda=K_Q(1+|m|)$, and the rise is linear, $k_BT_Q\approx K_Q+\frac76|h|$. Negative $K_O$ deepens the fall. The $O_{yz}$ channel has $k_BT=K_Q-\frac{49}{108}h^2/K_Q$, and equating the brackets gives $r/(1-r)=-\frac{11}{49}$. For $-1<r<-\frac{11}{38}$, $O_{yz}$ and $O_{zx}$ therefore order first at low field. For $r<-1$ a uniform octupole comes first, since its zero-field instability lies at $k_BT=|K_O|>K_Q$.

The two parts of $J_z$ act oppositely. The $a$-term polarises $\sigma_z$. As $m\to-1$, $O_{xy}\to-\tau_y$, the two couplings act on one operator, and $\lambda\to K_Q+K_O$; with $b=0$, $k_BT_Q$ would climb to that value. The $b$-term splits the orbitals along $\tau_z$ and is a transverse field on $\tau_y$. It caps $\chi_0$ at $1/b$. As $T\to0$, $\chi_0\lambda\to(K_Q+K_O)/b$, so order exists only below
\begin{equation}
B_c=\frac{3(K_Q+K_O)}{2g\mu_B}.
\end{equation}
For $r>16/163$ the line rises from $K_Q/k_B$, passes a maximum and closes at $B_c$. Because $m^2<1$ and $\tanh c<c$, $k_BT_Q<K_Q+K_O\le2K_Q$. A sharper limit follows from monotonicity. $\lambda$ is the largest eigenvalue of $N^{1/2}\,\mathrm{diag}(K_Q,K_O)\,N^{1/2}$, where $N$ is the positive matrix with diagonal 1 and off-diagonal $m$, so $\lambda$ grows with $K_O$. The largest enhancement is then at $r=1$, where maximising the explicit line gives $T_{Q,\max}/T_Q(0)=1.60$.

\section*{A worked case}

Take $K_Q=k_B\cdot3$~K $=4.142\times10^{-23}$~J, the rough size of $T_Q(0)$ in CeB$_6$, and the round choice $K_O=0.8K_Q=3.314\times10^{-23}$~J. With $g\mu_B/k_B=0.57575$~K/T, the two parts of \eqref{low} are $+0.6016$ and $-0.0164$~K/T$^2$, totalling $0.5852$~K/T$^2$. The quadratic law is short-lived here: at 1~T the full result is 3.30~K, a rise about half the quadratic one.

\begin{center}
\begin{tabular}{cccc}
$B$ (T) & $T_Q$ (K) & $t/q$ & $T_Q$ at $K_O=0$ (K)\\
1 & 3.30 & $-0.657$ & 2.98\\
3 & 3.90 & $-0.886$ & 2.85\\
5 & 4.21 & $-0.945$ & 2.53\\
7 & 4.32 & $-0.972$ & 1.85\\
13 & 3.05 & $-0.999$ & no order
\end{tabular}
\end{center}

The maximum is 4.32~K at 7.0~T, a ratio of 1.44. Closure comes at $B_c=14.07$~T, against 7.82~T for $K_O=0$.

At 5~T, $a=4.637\times10^{-23}$~J and $b=2.650\times10^{-23}$~J. At $T=4.2149$~K, $m=-\tanh[\frac76(0.57575)(5)/4.2149]=-0.6623$ and $\chi_0=1.6088\times10^{22}$~J$^{-1}$. In units of $10^{-23}$~J,
\begin{equation}
\lambda=\frac{4.142+3.314}{2}+\sqrt{\frac{(4.142-3.314)^2}{4}+0.6623^2(4.142)(3.314)}=6.216,
\end{equation}
and $\chi_0\lambda=0.16088\times6.216=1.000$. The quadrupole alone is far from unstable, with $\chi_0K_Q=0.6663$; also $\chi_0K_O=0.5331$ and $\chi_{yz}K_Q=0.5916$. Then $t/q=-0.6623\times0.6663/(1-0.5331)=-0.945$. The stiffness per $q^2$ is $\frac12(4.142)(1-0.6663)=0.691$. The gain is $-\frac12(0.6623\times0.6663)^2(3.314)/(1-0.5331)=-0.691$, and the two cancel. The quartic coefficient is $+0.629$.

With only the $a$-term the $O_{xy}$ channel orders at 4.44~K, and with only the $b$-term at 2.53~K. The latter equals the $K_O=0$ entry because $m=0$ and $K_O=0$ both give $\lambda=K_Q$ in \eqref{tq}. It is not the first transition of that truncated model: $O_{yz}$ and $O_{zx}$ commute with $\sigma_z\tau_z$, so with $a=0$ they keep $\chi_{yz}=\beta$ and order earlier, at $K_Q/k_B=3$~K.

At 5~T and 3~K the self-consistent state has $q=0.804$, $t=-0.789$ and $\langle T_{xyz}\rangle=-7.94$. The interaction energies per site are $-\frac12K_Qq^2$ and $-\frac12K_Ot^2$, since $\langle H_A\rangle$ contains $-K_Qq^2-K_Ot^2$ and the constants return half. Relative to the disordered state, in $10^{-23}$~J,
\begin{equation}
\Delta F=\underbrace{-1.337}_{\text{quadrupole}}\ \underbrace{-1.030}_{\text{octupole}}\ \underbrace{+0.049}_{\text{Zeeman}}\ \underbrace{+1.881}_{-T\Delta S}=-0.438,
\end{equation}
where the sum is taken before rounding; this is $-27.3~\mu$eV. Without the octupole term the same state costs $+0.592$, and for $K_O=0$ this point is disordered.

\section*{What the model does not give}

A roughly threefold rise is far beyond the limit 1.60 found for $B\parallel[001]$, so for this field direction the $T_{xyz}$ coupling treated in this mean field cannot be the whole account for CeB$_6$. With a zero-field scale of 3~K, closure near 14~T is also too early. A plausible conjecture, not tested here, is that fluctuations among the many competing multipoles depress $T_Q(0)$ below $K_Q/k_B$ and are quenched by the field. The couplings would then be larger than $k_BT_Q(0)$ suggests, and $B_c$ would grow in proportion. Larger couplings alone would still not fit, because they scale $T$ and $B$ by the same factor. Scaling the worked case by $10/4.32$ to reach a maximum of 10~K puts that maximum at 16~T, below a few tens of tesla, and closes the line at 33~T. The derivation, including the value 1.60 and $B_c$, is written for $B\parallel[001]$, where $\sigma_z$ is conserved, and carries over by symmetry only to the other cube axes. In the field, $O_{yz}$ and $O_{zx}$ have induced partners of their own: the staggered dipoles $J_y$ and $J_x$, and the $y$ and $x$ components of the octupoles $T^\alpha$ and $T^\beta$. Couplings of these dipoles and octupoles, omitted here, would give these partners an interaction energy and could change which quadrupole orders first.

\section*{Numbers as computed}
\begin{verbatim}
g = 0.857143; g muB = 7.94915e-24 J/T; g muB/kB = 0.57575 K/T
Txyz/tau_y = 10.06231
KQ = 4.1419e-23 J, KO = 3.3136e-23 J, KO/KQ = 0.80
T_Q(0) = 3.0000 K; bound (KQ+KO)/kB = 5.4000 K
curvature, octupole part = 0.60160 K/T^2
curvature, transverse part = -0.01637 K/T^2
curvature total = 0.58523 K/T^2 (numerical 0.58514)
curvature, Oyz/Ozx channel = -0.05013 K/T^2 (numerical -0.05013)
threshold KO/KQ numerical = 0.098160; 16/163 = 0.098160
Oxy-Oyz crossover KO/KQ numerical = -0.28947; -11/38 = -0.28947
slope at KO=KQ = 0.67171 K/T (numerical 0.67155)
B =  1.0 T: T_Q = 3.3016 K, t/q = -0.6570; KO=0: 2.9836 K
B =  2.0 T: T_Q = 3.6402 K, t/q = -0.8188; KO=0: 2.9333 K
B =  3.0 T: T_Q = 3.8977 K, t/q = -0.8856; KO=0: 2.8464 K
B =  5.0 T: T_Q = 4.2149 K, t/q = -0.9451; KO=0: 2.5329 K
B =  7.0 T: T_Q = 4.3151 K, t/q = -0.9721; KO=0: 1.8535 K
B = 10.0 T: T_Q = 4.0699 K, t/q = -0.9915; KO=0: no order
B = 13.0 T: T_Q = 3.0486 K, t/q = -0.9993; KO=0: no order
maximum T_Q = 4.3151 K at B = 6.992 T; ratio to T_Q(0) = 1.4384
KO=KQ: maximum ratio = 1.5957 at B = 7.808 T
Bc = 14.068 T; Bc(KO=0) = 7.816 T
B = 5 T, Oxy channel: only a-term 4.4405 K; only b-term 2.5329 K
--- at B = 5 T, T = T_Q = 4.2149 K ---
h = 3.9746e-23 J, a = 4.6370e-23 J, b = 2.6497e-23 J
m = -0.6623, chi0 = 1.6088e+22 1/J, lambda = 6.2160e-23 J
chi0 KQ = 0.6663, chi0 KO = 0.5331, chi_yz KQ = 0.5916
stiffness per q^2 = 6.9100e-24 J; octupole gain per q^2 = -6.9100e-24 J
quartic coefficient per q^4 = 6.2907e-24 J
--- at B = 5 T, T = 3 K, per site, ordered minus disordered ---
q = 0.8036, t = -0.7886, <Txyz> = -7.9352
quadrupole energy = -1.3374e-23 J; octupole energy = -1.0303e-23 J
Zeeman change = 4.8594e-25 J; -T dS = 1.8811e-23 J
dF = -4.3797e-24 J = -27.34 micro-eV
dF of same state without octupole energy = 5.9238e-24 J
\end{verbatim}
